# Silica thickness alone cannot separate interface charge from a dipole

A device calculation has to predict the flat-band voltage of a gate stack with 30 nm of alumina, from capacitance–voltage data taken with 20 nm of alumina on several silica thicknesses. The data contain an unexplained offset of 0.40 V. It can be entered as a dipole at the silica/alumina interface, which keeps its value when the alumina grows, or as charge at that interface, whose effect grows with the alumina. For the stack below, with 10 nm of silica, the dipole predicts 0.87 V and the charge 1.07 V. The silica series fits both equally well, so it cannot make the decision.

## Two devices, one set of data

The tempting inference is this: flat-band voltage $V_{FB}$ plotted against equivalent oxide thickness is a straight line, its slope gives the fixed charge, and its intercept gives the work-function term plus any dipole. Two devices that differ in charge but share the line refute it.

Each is a capacitor with a metal gate, alumina of thickness $t_h$, silica of thickness $t_s$, and n-type 4H-SiC with $10^{16}$ donors per cm³ at 300 K. The relative permittivities are 9.0 for alumina and 3.9 for silica; $\varepsilon_h$ and $\varepsilon_s$ denote the absolute values. The work-function term is $\phi_{ms}=1.00$ V. Both devices carry a sheet charge $Q_0$ at the SiC/silica interface, with $Q_0/e=+5\times10^{11}$ cm⁻². They differ at the silica/alumina interface:

- The charged device has a sheet $Q_i/e=-10^{12}$ cm⁻² and no dipole.
- The dipolar device has $Q_i=0$ and a dipole step $D$. The sign convention is that $D>0$ when the potential is higher on the gate side, so that a positive $D$ raises $V_{FB}$.

At flat band there is no field in the SiC. The field lines of $Q_i$ must then end on the gate, and they cross the alumina but not the silica. The gate voltage that compensates $Q_i$ is therefore $-Q_it_h/\varepsilon_h$. With $e\times10^{12}$ cm⁻² $=1.602\times10^{-7}$ C/cm² and $\varepsilon_h=9.0\times8.854\times10^{-14}$ F/cm,

$$
-\frac{Q_it_h}{\varepsilon_h}
=\frac{1.602\times10^{-7}}{7.969\times10^{-13}}\times 2.0\times10^{-6}\ \text{V}
=0.402\ \text{V}
$$

for $t_h=20$ nm. The dipolar device is given exactly this step.

The charge $Q_0$ sits behind both insulators. Its contribution is $-Q_0(t_h/\varepsilon_h+t_s/\varepsilon_s)$. Define the equivalent oxide thickness

$$
\mathrm{EOT}=t_s+\frac{\varepsilon_s}{\varepsilon_h}t_h ,
$$

so that the contribution is $-Q_0\,\mathrm{EOT}/\varepsilon_s$. Here $Q_0/\varepsilon_s=0.0232$ V/nm. For 5 nm of silica, EOT is $5+(3.9/9.0)\times20=13.667$ nm, and the charged device has

$$
V_{FB}=1.000-0.0232\times13.667+0.402=1.085\ \text{V}.
$$

The dipolar device has the same sum, with 0.402 V now supplied by $D$. Solving the nonlinear Poisson equation through each complete stack, and searching for the gate voltage at which the SiC surface potential vanishes, gives:

| $t_s$ (nm) | EOT (nm) | charged (V) | dipolar (V) |
|---:|---:|---:|---:|
| 5 | 13.667 | 1.0851 | 1.0851 |
| 10 | 18.667 | 0.9691 | 0.9691 |
| 15 | 23.667 | 0.8531 | 0.8531 |
| 20 | 28.667 | 0.7371 | 0.7371 |

A line through either column yields $Q_0/e=5.0\times10^{11}$ cm⁻² and an intercept of 1.402 V at EOT = 0. The slope is right about $Q_0$ and silent about $Q_i$, although $Q_i$ is twice as large. Reading the intercept as $\phi_{ms}+D$ is right for the dipolar device and wrong by 0.402 V for the charged one.

## The general statement

Suppose that the charge is laterally uniform, that neither insulator has charge in its bulk, and that $Q_0$, $Q_i$, $D$, $t_h$ and both permittivities stay fixed when $t_s$ or the bias changes. Then

$$
V_{FB}=\phi_{ms}+D-\frac{Q_it_h}{\varepsilon_h}-\frac{Q_0}{\varepsilon_s}\,\mathrm{EOT}.
\tag{1}
$$

At fixed $t_h$, the capacitance–voltage curves for all silica thicknesses are unchanged if $Q_i$ is replaced by a dipole $-Q_it_h/\varepsilon_h$.

**Flat band.** Let $x$ run from the gate at $x=0$ to the SiC surface at $x=L=t_h+t_s$. Count the field $F$ as positive when it points towards the SiC. For any charge density $\rho(x)$ in the insulators, with interface sheets included as concentrated charge, Gauss's law is $d(\varepsilon F)/dx=\rho$. The field vanishes beyond the SiC surface, so integrating from $x$ to a point just beyond $L$ gives

$$
0-\varepsilon(x)F(x)=\int_x^L\rho(x')\,dx' .
$$

The potential drop from gate to SiC is the integral of $F$, and the dipole step is added separately:

$$
V_{FB}-\phi_{ms}-D=\int_0^LF\,dx
=-\int_0^L\frac{dx}{\varepsilon(x)}\int_x^L\rho(x')\,dx' .
$$

The double integral covers the region $0<x<x'<L$. Doing the $x$ integral first leaves

$$
V_{FB}=\phi_{ms}+D-\int_0^L\rho(x')\,w(x')\,dx',
\qquad
w(x')=\int_0^{x'}\frac{dx}{\varepsilon(x)} .
\tag{2}
$$

Each charge is weighted by the insulator between it and the gate. At the silica/alumina interface $w=t_h/\varepsilon_h$. At the SiC surface $w=t_h/\varepsilon_h+t_s/\varepsilon_s=\mathrm{EOT}/\varepsilon_s$. Inserting the two sheets gives equation (1).

**The rest of the curve.** Away from flat band the SiC has a surface potential $\psi_s$ and a charge $Q_{sc}(\psi_s)$ per area, with $Q_{sc}(0)=0$. Interface traps at the SiC surface can be included: their charge at flat band belongs to $Q_0$ and its change with $\psi_s$ belongs to $Q_{sc}$. Seen from the insulators, $Q_{sc}$ lies at or behind the SiC surface and adds to $Q_0$. The fields become

$$
F_s=-\frac{Q_0+Q_{sc}}{\varepsilon_s},\qquad
F_h=-\frac{Q_0+Q_i+Q_{sc}}{\varepsilon_h}.
$$

The gate voltage is $V_G=\phi_{ms}+D+\psi_s+F_ht_h+F_st_s$. Collecting the terms without $\psi_s$ or $Q_{sc}$ into $V_{FB}$ gives

$$
V_G=V_{FB}+\psi_s-\frac{Q_{sc}(\psi_s)}{\varepsilon_s}\,\mathrm{EOT}.
\tag{3}
$$

The gate charge per area is $Q_G=-(Q_0+Q_i+Q_{sc})$. Since $Q_0$ and $Q_i$ are constant, the capacitance is $C=dQ_G/dV_G=-dQ_{sc}/dV_G$. Two devices with equal $V_{FB}$ and EOT have the same relation between $\psi_s$ and $V_G$ by equation (3), and therefore the same $C(V_G)$. Their gate charges differ by a constant, which the derivative removes. This completes the proof.

The numerical curves agree with it. For the four silica thicknesses, over ±2 V about flat band and with $10^{12}$ traps per cm² and eV included, the capacitances of the two devices differ by less than $10^{-10}$ relative to the dipolar value. With 30 nm of alumina on 10 nm of silica, and the same dipole as before, the largest difference is about 11 % with these traps and about 37 % without them. The traps soften the contrast by stretching the curves and by adding a capacitance of their own.

## Other charge that hides or shows

Equation (2) shows what else a silica series misses. Anywhere in the alumina, $w=x/\varepsilon_h$, which does not contain $t_s$. A uniform bulk density $\rho_h$ there contributes

$$
-\int_0^{t_h}\rho_h\frac{x}{\varepsilon_h}\,dx=-\frac{\rho_ht_h^2}{2\varepsilon_h},
$$

another constant. With $\rho_h/e=-10^{18}$ cm⁻³ it too equals 0.402 V at $t_h=20$ nm. Because it grows as $t_h^2$, it would give a third prediction, 1.37 V, for the stack with 30 nm of alumina and 10 nm of silica. The interface sheet need not be sharp either. If $Q_i$ is spread evenly over a fixed depth $\delta<t_s$ into the silica, its mean weight is $t_h/\varepsilon_h+\delta/(2\varepsilon_s)$. The extra shift is $-Q_i\delta/(2\varepsilon_s)$, or 0.023 V for $\delta=1$ nm, at every thickness in the series.

Charge filling the silica is different, because its amount grows with $t_s$. For a uniform density $\rho_s$, with $y$ measured from the alumina side,

$$
-\rho_s\int_0^{t_s}\left(\frac{t_h}{\varepsilon_h}+\frac{y}{\varepsilon_s}\right)dy
=-\rho_s t_s\left(\frac{t_h}{\varepsilon_h}+\frac{t_s}{2\varepsilon_s}\right).
$$

This term bends the line and also tilts it. A density of $10^{16}$ cm⁻³ makes the straight-line fit report $2.1\times10^{10}$ cm⁻² too much $Q_0/e$, about 4 % of the true value.

## Which measurement separates them

The ambiguity can be written as a substitution. At fixed $t_h$, equation (1) is unchanged by

$$
Q_i\to Q_i+q,\qquad D\to D+\frac{q\,t_h}{\varepsilon_h},
$$

for any $q$. More silica thicknesses, or more precise data, do not remove this freedom. A different $t_h$ does, because one value of $D$ can no longer compensate $q$ at both alumina thicknesses.

Suppose that $Q_0$, $Q_i$, $D$ and the permittivities also stay fixed when $t_h$ changes. Varying $t_h$ at fixed $t_s$ then gives, from equation (1),

$$
V_{FB}=\left[\phi_{ms}+D-\frac{Q_0t_s}{\varepsilon_s}\right]-(Q_0+Q_i)\frac{t_h}{\varepsilon_h}.
$$

Since $t_h/\varepsilon_h=(\mathrm{EOT}-t_s)/\varepsilon_s$, the slope against EOT is $-(Q_0+Q_i)/\varepsilon_s$. With $t_s=10$ nm the two devices now part:

| $t_h$ (nm) | EOT (nm) | charged (V) | dipolar (V) |
|---:|---:|---:|---:|
| 10 | 14.333 | 0.8685 | 1.0696 |
| 20 | 18.667 | 0.9691 | 0.9691 |
| 30 | 23.000 | 1.0696 | 0.8685 |

They agree at 20 nm because the dipole was matched there. The columns mirror each other because the chosen charges satisfy $Q_0+Q_i=-Q_0$, so the slopes are equal and opposite. That symmetry belongs to these parameters, not to the method.

The alumina series has an ambiguity of its own. It is unchanged by $Q_0\to Q_0+q$, $Q_i\to Q_i-q$, $D\to D+qt_s/\varepsilon_s$, so alone it gives only the sum of the charges. The two series together suffice. For the charged device the silica slope gives $Q_0/e=5.0\times10^{11}$ cm⁻² and the alumina slope gives $(Q_0+Q_i)/e=-5.0\times10^{11}$ cm⁻². Subtraction gives $Q_i/e=-1.0\times10^{12}$ cm⁻². The silica intercept then yields

$$
\phi_{ms}+D=1.402\ \text{V}+\frac{Q_it_h}{\varepsilon_h}=1.402-0.402=1.000\ \text{V}.
$$

For the dipolar device the same procedure returns $Q_i=0$ and $\phi_{ms}+D=1.402$ V. Splitting this last sum needs separate knowledge of $\phi_{ms}$, since both terms are constant in both series. If the alumina has bulk charge, the alumina series is a parabola in $t_h$, and its linear coefficient, not the slope of a straight fit, gives $Q_0+Q_i$. Three thicknesses then determine the parabola with no data left to check it.

## Where charge and dipole do differ

Equal capacitance curves do not make the devices physically identical. At flat band the alumina field is $+0.10$ MV/cm in the charged device and $-0.10$ MV/cm in the dipolar one, outside the thin dipole layer. The silica field is $-0.23$ MV/cm in both. A measurement sensitive to the alumina field could therefore tell them apart without a new alumina thickness.

Real charge is also discrete. If the charges of $Q_i$ sit at independent random positions, the SiC surface potential fluctuates along the interface, and less so behind thicker silica. Linear screening gives rms values of about 32 mV at $t_s=5$ nm and 13 mV at 20 nm. A laterally uniform dipole produces no such fluctuation. The charges of $Q_0$ do, however, if they too are discrete and independently placed, and they lie at the SiC surface in both devices. The same linear estimate gives them roughly 50 to 90 mV, depending on the short-range cutoff, so the part due to $Q_i$ is hard to single out, above all behind thick silica.

For $Q_i$ alone, a rough average over local surface potentials puts the errors in the flat-band reading near $-13$ and $-3$ mV. In the slope they would imitate a $Q_0/e$ of about $-1.4\times10^{10}$ cm⁻². The same average gives discrete $Q_0$ larger negative reading errors, roughly 30 to 120 mV in size depending on the same cutoff, and a positive false $Q_0/e$ of a few $10^{10}$ cm⁻² in both devices. This average treats each point of the surface as a separate one-dimensional column and overstates the effect, because the fluctuations decay with depth into the SiC. Following that decay keeps the signs but gives about $-7$ and $-1$ mV and a false $Q_0/e$ near $-0.9\times10^{10}$ cm⁻² for $Q_i$, and roughly $-15$ to $-45$ mV and about $+10^{10}$ cm⁻² for $Q_0$. Most of these fluctuations exceed the thermal voltage of 26 mV, so linear screening is strained and all these numbers are estimates of size.

## The model beside a real SiC capacitor

The permittivities, doping and charge densities are rough typical values for 4H-SiC with silica and alumina; $\phi_{ms}$ is a round choice. One assumption at risk in such devices is that the charge at the SiC surface follows $\psi_s$. Traps exactly at the interface that fill between flat band and accumulation lie within about 0.2 eV of the conduction band, and at 300 K they typically empty in well under a millisecond. Traps about two nanometres inside the silica can be far slower, because tunnelling multiplies their capture and emission times, by roughly $5\times10^4$ per nanometre with the barrier taken in the last paragraph. Suppose such slow traps, with a density of $10^{12}$ cm⁻² eV⁻¹, fill over 0.2 eV in accumulation and do not empty before flat band is read. They leave $-2\times10^{11}$ cm⁻² behind. Counted as if it lay at the SiC surface, this charge shifts the thickest silica stack by $+0.27$ V. If the trapped density is the same in every stack, the shift is proportional to EOT. It then falsifies $Q_0$ in both series equally and cancels from their difference, $Q_i$. If it varies from stack to stack, the cancellation is no longer exact. When every stack is swept to 2 V above flat band, for example, the thinner stacks trap more, but for the density assumed here the false $Q_i/e$ is estimated at no more than about $10^{10}$ cm⁻² in size for traps up to 2 nm deep.

Other neglected effects have these sizes:

- If interface traps follow the measuring signal, but flat band is read from the flat-band capacitance calculated without traps, the reading is too low. A density of $10^{12}$ cm⁻² eV⁻¹ gives errors of about $-0.35$ V in the thinnest silica stack and $-0.54$ V in the thickest; $10^{11}$ cm⁻² eV⁻¹ gives $-11$ and $-17$ mV. For equal trap densities in all stacks the error is linear in EOT, so it falsifies $Q_0$ but cancels from $Q_i$. It also has a constant part, the surface potential at which the reading is taken. This part enters the intercept and falsifies $\phi_{ms}+D$, by about $-0.16$ V for $10^{12}$ and $-6$ mV for $10^{11}$ cm⁻² eV⁻¹, where it would pass for a dipole.
- If the alumina thickens steadily by 0.5 nm along the silica series while its nominal value is used, the false $Q_0/e$ is $-7\times10^9$ cm⁻² for the charged device.
- Heating to 450 K lowers $V_{FB}$ by about 0.12 V through the SiC Fermi level, with band gap, electron affinity and gate work function held fixed. Without interface traps this shift is the same for all thicknesses. With $10^{12}$ traps per cm² and eV, spread evenly over the gap and in equilibrium with the SiC, $Q_0/e$ at flat band also rises by about $1.2\times10^{11}$ cm⁻². That lowers $V_{FB}$ by a further 0.08 V in the thinnest silica stack and 0.16 V in the thickest.
- The relative permittivity of SiC depends on direction: about 9.7 across the crystal's c axis, the value used here, and about 10.3 along it. On a wafer cut perpendicular to the c axis the field lies along that axis. Using 9.7 there gives a reading error of about $-7$ mV in the thickest silica stack, if flat band is read from the calculated flat-band capacitance.
- At 2 V above flat band in the thinnest silica stack, the silica field is 1.1 MV/cm, against a rough breakdown field of 10 MV/cm. The Boltzmann electron density at the surface there is more than 1.6 times the effective density of states, so the carriers are degenerate and the computed capacitance is slightly too high at that end: by about 0.7 % from the statistics alone, and by more if quantum confinement is counted. The equivalence survives, because equation (3) holds for any common function $Q_{sc}(\psi_s)$.

Very thin silica threatens the premise that $Q_i$ is fixed. For direct tunnelling through a flat barrier of height $B$, the exchange time with the SiC is roughly $\nu^{-1}\exp(2\kappa t_s)$, with $\kappa=\sqrt{2mB}/\hbar$ and attempt rate $\nu$. Taking $B=2.7$ eV, $m=0.42$ electron masses and $\nu=10^{13}$ s⁻¹ gives about $5\times10^{10}$ s at 5 nm but $5\times10^{-9}$ s at 1 nm. Charge in states whose exchange with the SiC is limited only by tunnelling would then follow the bias at 1 nm, and $Q_i$ could change with $t_s$. A silica series extended that far could show a dependence on $Q_i$, but equation (1) would no longer interpret it.

## Numbers as computed

```
Rough typical 4H-SiC / silica / alumina parameters
relative permittivity alumina, silica, SiC: 9.0, 3.9, 9.7
temperature 300 K; donors 1.0e+16 cm^-3
phi_ms 1.00 V; alumina in silica series 20 nm
Q0/e 5.00e+11, Qi/e -1.00e+12 cm^-2
equivalent dipole step 0.4021 V
largest formula-Poisson difference 3.9e-14 V
Silica series: ts nm, EOT nm, V_FB charge V, V_FB dipole V
     5  13.667   1.0851   1.0851
    10  18.667   0.9691   0.9691
    15  23.667   0.8531   0.8531
    20  28.667   0.7371   0.7371
shift by Qi 0.4021 V, its spread 1.7e-13 V
Alumina series at ts 10 nm: th, EOT, charge, dipole
    10  14.333   0.8685   1.0696  (nm, nm, V, V)
    20  18.667   0.9691   0.9691  (nm, nm, V, V)
    30  23.000   1.0696   0.8685  (nm, nm, V, V)
largest relative C difference, silica series 4.3e-11
same with 30 nm alumina 0.103
charge: silica-series Q0/e 5.000e+11 cm^-2
  alumina-series (Q0+Qi)/e -5.000e+11 cm^-2
  difference Qi/e -1.0000 x 1e12 cm^-2
  intercept 1.4021 V; phi_ms+D 1.0000 V
dipole: silica-series Q0/e 5.000e+11 cm^-2
  alumina-series (Q0+Qi)/e 5.000e+11 cm^-2
  difference Qi/e 0.0000 x 1e12 cm^-2
  intercept 1.4021 V; phi_ms+D 1.4021 V
ranks: silica, alumina, both series [2, 2, 3]
charge: flat-band field alumina 0.1005, silica -0.2320 MV/cm
dipole: flat-band field alumina -0.1005, silica -0.2320 MV/cm
Qi spread 1 nm into silica: extra 0.0232 V
Debye length 37.23 nm; C_FB at 10 nm 0.10267 uF/cm^2
mesh halving: C_FB 7.0e-06 uF/cm^2, V_FB 2.2e-16 V
Sizes of neglected effects
0.5 nm alumina drift: false Q0/e -7.22e+09 cm^-2
silica bulk 1e+16 cm^-3: false Q0/e 2.12e+10 cm^-2
traps 1e+12 /cm2/eV over 0.2 eV: stretch 0.266 V
donor level 0.09 eV: ionized 0.964, Fermi shift -0.94 meV
at 450 K common V_FB shift -0.120 V
permittivity 10.3 for 9.7: reading error 6.8 mV
sweep top: silica field 1.08 MV/cm (rough limit 10)
sweep top: Boltzmann surface n/Nc 1.64
sweep bottom: equilibrium holes 2.6e-03 cm^-3
barrier 2.7 eV, mass 0.42, attempts 1e+13 /s
tunnel time 1 nm 5.5e-09 s, 5 nm 4.9e+10 s
random Qi: rms surface potential at 5, 20 nm 31.6, 12.9 mV
rough reading errors at 5, 20 nm -12.6, -2.6 mV
resulting false Q0/e -1.4e+10 cm^-2
```
